# Binomial roughness of a film grown by random partial coverage

In plasma-enhanced atomic layer deposition, a surface is exposed in turn to a precursor vapour and to a reactive plasma, with a purge after each. The precursor reaction stops by itself, but it often stops before a full layer of the solid has formed, because adsorbed molecules with bulky ligands shade the sites beside them. One cycle then adds material to a fraction $p$ of the sites. If the next cycle chooses its sites afresh, some places receive many steps and others few. How rough is the film after $n$ cycles, if nothing moves to even out the differences?

## Model and statement

The surface has $N$ equivalent sites and starts flat. Let $B_{ik}=1$ if site $i$ is covered in cycle $k$, and $B_{ik}=0$ if not. Each covering raises the site by $h$, so that

$$H_i=hX_i,\qquad X_i=\sum_{k=1}^{n}B_{ik}.$$

Angle brackets denote the average over all possible growth histories, and a bar denotes the average over the sites of one surface. The assumptions are:

1. **Equal chance.** $B_{ik}=1$ has the same probability $p$ at every site and in every cycle.
2. **No memory.** At a given site, the outcomes of different cycles are independent.
3. **No rearrangement.** Units stay where they land, and no material grows sideways from a step.
4. **Independent sites.** The histories of different sites are independent. Part (a) does not use this. Part (b) does, and so do the later results on scatter, lateral resolution and side walls.

The roughness of one surface is its root-mean-square height deviation $w$, measured from its own mean height:

$$w^2=\frac1N\sum_{i=1}^{N}(H_i-\bar H)^2 .$$

**Theorem.** (a) Under assumptions 1 to 3, the height at any site has mean $nph$ and standard deviation

$$W=h\sqrt{np(1-p)} .$$

(b) If assumption 4 holds too, then $\langle w^2\rangle=W^2(1-1/N)$, and $w$ tends to $W$ in probability as $N\to\infty$.

Part (a) concerns one site over many histories. Part (b) concerns many sites in one history, which is what a measurement on a single film sees.

## Proof of part (a)

Since $B$ is 0 or 1, $B^2=B$. Hence $\langle B\rangle=\langle B^2\rangle=p$, and the variance of one cycle is

$$q\equiv\langle B^2\rangle-\langle B\rangle^2=p-p^2=p(1-p).$$

The mean of $X_i$ is $np$. Write $b_k=B_{ik}-p$, which has zero mean. The deviation of $X_i$ from its mean is $\delta_i=\sum_k b_k$, and

$$\langle\delta_i^2\rangle=\sum_k\langle b_k^2\rangle+\sum_{k\ne l}\langle b_kb_l\rangle .$$

By assumption 2, each term of the second sum factorizes into $\langle b_k\rangle\langle b_l\rangle=0$. The first sum is $nq$. With $v\equiv nq$, the variance of $H_i=hX_i$ is $h^2v$, which proves (a). $\square$

The proof says nothing about how the sites covered in one cycle are arranged. They may form islands, and the variance at a site is unchanged. Such correlations matter when the average is taken over one finite surface.

## Proof of part (b)

**Lemma 1.** If all sites have the same mean and variance, $\langle w^2\rangle=\mathrm{Var}\,H-\mathrm{Var}\,\bar H$.

*Proof.* Let $\mu=nph$ and write $H_i-\bar H=(H_i-\mu)-(\bar H-\mu)$. Squaring and averaging over sites gives

$$w^2=\frac1N\sum_i(H_i-\mu)^2-2(\bar H-\mu)^2+(\bar H-\mu)^2 ,$$

because the site average of $H_i-\mu$ in the cross term is $\bar H-\mu$. The last two terms combine to $-(\bar H-\mu)^2$. Averaging over histories gives the lemma. $\square$

For independent sites, $\mathrm{Var}\,\bar H=W^2/N$, so $\langle w^2\rangle=W^2(1-1/N)$.

**Lemma 2.** The fourth central moment of $X_i$ is $\mu_4=3v^2+v(1-6q)$.

*Proof.* In $\langle(\sum_kb_k)^4\rangle$, any term in which some cycle appears once vanishes. Two kinds remain. In the first, all four factors belong to one cycle. There are $n$ such terms, each equal to

$$\langle b^4\rangle=p(1-p)^4+(1-p)p^4=q\left[(1-p)^3+p^3\right]=q(1-3q),$$

since $(1-p)^3+p^3=1-3p+3p^2$. In the second, two different cycles appear twice each. There are $n(n-1)/2$ pairs of cycles and six orderings for each, so these terms add up to $3n(n-1)q^2$. Altogether

$$\mu_4=nq(1-3q)+3n^2q^2-3nq^2=3v^2+v(1-6q).\qquad\square$$

Now set $D=\frac1N\sum_i\delta_i^2$. From the proof of Lemma 1, $w^2/h^2=D-\bar\delta^2$. The mean of $D$ is $v$. As $D$ is an average of $N$ independent terms,

$$\mathrm{Var}\,D=\frac{\langle\delta^4\rangle-\langle\delta^2\rangle^2}{N}=\frac{\mu_4-v^2}{N}.$$

This vanishes as $N\to\infty$, so by Chebyshev's inequality $D\to v$ in probability. The other term is non-negative with mean $v/N$, so by Markov's inequality it tends to zero. Therefore $w^2\to h^2v$, and by continuity of the square root $w\to W$. $\square$

**Scatter between surfaces.** For large $N$ the term $\bar\delta^2$ is of order $1/N$, while the scatter of $D$ is of order $1/\sqrt N$ and dominates (except for $n=1$, $p=1/2$, where $D$ does not vary). A small change of $w$ obeys $\Delta(w^2)\approx2W\,\Delta w$, so to leading order

$$\frac{\Delta w}{W}\approx\frac{\sqrt{\mu_4-v^2}}{2v\sqrt N}.$$

**Remark: two meanings of "a random fraction".** Instead of deciding each site separately, a cycle may cover a set of precisely $pN$ sites drawn uniformly. Assumptions 1 to 3 still hold, but $\bar H$ is now fixed at $nph$. Lemma 1 then gives $\langle w^2\rangle=W^2$ with no finite-size correction. If instead sites are covered in pairs, $\bar H$ is an average over $N/2$ independent pairs, and $\langle w^2\rangle=W^2(1-2/N)$.

A surface of four sites after three cycles with $p=1/4$ shows the difference. Here $np(1-p)=9/16$. Summing over all possible histories gives $\langle w^2\rangle/h^2=27/64$ for independent sites, $9/16$ for a fixed count and $9/32$ for pairs, in agreement with the factors $3/4$, $1$ and $1/2$.

## Dependence on coverage and thickness

At fixed $p$, $W$ grows as $\sqrt n$ and does not saturate, since no process in the model pulls a high site back towards its neighbours. Relative to the mean thickness $T=nph$, the roughness falls:

$$\frac WT=\sqrt{\frac{1-p}{np}} .$$

At a fixed number of cycles, $p(1-p)$ has derivative $1-2p$, so the roughness is greatest at $p=1/2$. It vanishes at $p=0$, where nothing grows, and at $p=1$, where each cycle adds a complete layer.

A comparison at fixed thickness is different. Substituting $np=T/h$ gives

$$W=\sqrt{hT(1-p)} .$$

Now the roughness falls steadily as $p$ rises. For $p\to0$ at fixed $T$ it approaches $\sqrt{hT}$: the variance in steps equals the mean number of steps, as for a Poisson distribution.

## Worked example: an alumina film

Take rough values typical of amorphous alumina grown with an oxygen plasma: $p=0.4$, $n=100$, and step height and lateral site spacing $h=a=0.30$ nm. The choice of $h$ is reasonable for this material. At a rough film density of 3.0 g/cm³, the volume per AlO$_{1.5}$ unit is that of a cube with an edge of 0.304 nm.

The growth per cycle is $ph=0.4\times0.30=0.12$ nm, and the thickness is $T=12$ nm. The variance is $v=100\times0.4\times0.6=24$, so

$$W=0.30\ \text{nm}\times\sqrt{24}=0.30\ \text{nm}\times4.899=1.47\ \text{nm},$$

or about 12 percent of the thickness. A simulation that covers $600\times600$ independent sites cycle by cycle gives 0.735 nm after 25 cycles and 1.469 nm after 100. Four times as many cycles double the roughness.

The same 12 nm grown with $p=0.8$ takes 50 cycles, and the roughness is $\sqrt{0.30\times12\times0.2}=0.85$ nm, with $h$ held fixed.

An image 100 nm wide contains about 111,000 sites. The scatter formula gives 0.21 percent of $W$, so within the model one such image determines the roughness well, provided it resolves single sites.

## Where the assumptions fail

**Memory between cycles.** Suppose that a site covered in one cycle is blocked in the next, while an uncovered site is covered with probability $\alpha$. A steady coverage $p$ requires $p=\alpha(1-p)$, so $\alpha=p/(1-p)$, which is possible for $p\le1/2$. Let the first cycle also have coverage $p$.

Let $P_j$ be the probability that a site is covered $j$ cycles after a cycle in which it was covered. Then $P_{j+1}=\alpha(1-P_j)$. Subtracting $p=\alpha(1-p)$ gives $P_{j+1}-p=-\alpha(P_j-p)$. With $P_0=1$,

$$P_j-p=(1-p)r^j,\qquad r=-\frac{p}{1-p}.$$

The covariance of two cycles $j$ apart is $pP_j-p^2=qr^j$. There are $n-j$ such pairs, so the variance of $X_i$ is $q\,n_{\rm eff}$ with

$$n_{\rm eff}=n+2\sum_{j=1}^{n-1}(n-j)r^j .$$

The sum equals $\sum_{m=0}^{n-1}\sum_{j=1}^{m}r^j$, because $r^j$ occurs there for $m=j,\dots,n-1$. The inner sum is $r(1-r^m)/(1-r)$. Summing over $m$ gives

$$n_{\rm eff}=n\,\frac{1+r}{1-r}-\frac{2r(1-r^n)}{(1-r)^2}.$$

In the example $r=-0.667$ and $n_{\rm eff}=20.48$, so the roughness drops from 1.47 to $0.30\sqrt{0.24\times20.48}=0.67$ nm. A site that missed its turn is more likely to be covered next time, and this evens out the heights. At $p=1/2$ the sites alternate strictly, and for even $n$ the roughness vanishes.

**Permanent differences between sites.** Let the coverage probability vary from site to site with mean $p$ and standard deviation $s$, and stay fixed in time. The average variance at a site is $n\langle p_i(1-p_i)\rangle=n(q-s^2)$. The site means $np_i$ add a variance $n^2s^2$. The total is

$$\frac{W_s^2}{h^2}=nq+n(n-1)s^2 .$$

The second term grows as $n^2$ for large $n$ and wins in the end. It equals the first at $s=\sqrt{q/(n-1)}=0.049$. With $s=0.05$, the roughness rises from 1.47 to 2.09 nm. A modest permanent preference thus matters as much as all the random choices together.

**Limited lateral resolution.** An instrument that reports heights averaged over $m$ independent sites sees a variance smaller by the factor $m$, hence a roughness $W/\sqrt m$. For blocks 3.0 nm wide, $m=100$ and the apparent roughness is 0.147 nm. Block-averaging the simulated surface gives the same value. If a covered site shades its neighbours within the same cycle, the sites are not independent: block averages then vary less, and the apparent roughness is lower still. A probe tip that follows the high points does not average heights, so the factor $1/\sqrt m$ does not apply to it.

**Side walls.** The difference $g$ between two independent neighbouring columns has variance $2v$. For large $v$ it is nearly Gaussian. Since a Gaussian variable of zero mean and standard deviation $\sigma$ has mean absolute value $\sigma\sqrt{2/\pi}$,

$$\langle|g|\rangle\approx\sqrt{2v}\,\sqrt{\frac2\pi}=2\sqrt{\frac v\pi}.$$

This gives 5.53 steps, and a direct sum over the binomial distribution gives 5.52, or 1.66 nm. On a square lattice there are two neighbour pairs per site, each exposing a wall of area $ah|g|$. Divided by the flat area $a^2$ per site, the wall area is

$$\frac{2h\langle|g|\rangle}{a}=11.0 .$$

The model therefore predicts a film with eleven times as much side wall as flat area, yet forbids growth on those walls. Call a piece of wall narrow if the empty cell in front of it does not belong to an empty block of $2\times2$ sites (0.6 nm wide) at that height, so that a precursor molecule may not fit. About two thirds of the wall area is narrow in this sense. The rest still amounts to about 3.6 times the flat area, so assumption 3 is not credible for this film at this thickness.

**Surface motion.** A unit is open from above until its site is covered again. Let the mean waiting time be $M$ cycles. One cycle passes in any case, and with probability $1-p$ the wait starts anew, so $M=1+(1-p)M$ and $M=1/p$. For a cycle time $t_c$, hopping attempts at rate $\nu$ and a barrier $E$, the expected number of hops in this time is $(\nu t_c/p)\,e^{-E/k_BT_s}$, where $T_s$ is the surface temperature. It is below one if

$$E>k_BT_s\ln\frac{\nu t_c}{p}.$$

At 200 °C, $k_BT_s=0.0408$ eV. With $t_c=5$ s the exposure from above lasts 2.5 cycles, or 12.5 s, and for a rough $\nu=10^{13}$ s$^{-1}$ the limit is 1.32 eV. A trial barrier of 1.0 eV would allow nearly 3000 hops. At the limit itself a unit still makes one hop on average, and each further 0.09 eV cuts that number tenfold. A unit beside a lower column can stay open at its side after it is covered from above. This longer exposure raises the limit further, though only through the logarithm. Neglecting surface diffusion thus requires a barrier well above the limit, and the temperature enters this condition directly.

**Settling in low places.** To see how much a short-range rearrangement can change, let each arriving unit go to the lowest of its chosen site and the four nearest neighbours. It stays where it is if no neighbour is lower. Units arrive one at a time, and a site may gain more than one unit per cycle, so this is an illustration and not a model of alumina chemistry.

One simulation on $60\times60$ sites, with the same $p$, $h$ and $n$, gives a roughness of 0.17 nm after 25 cycles and 0.19 nm after 100. The independent columns doubled their roughness over the same interval. At 100 cycles the settled film is more than seven times smoother than the binomial one.

## Comparison with real films

Growth near 0.1 nm per cycle is typical of plasma-grown alumina, and good films on smooth substrates have a measured roughness of roughly a few tenths of a nanometre. The binomial value of 1.47 nm is far above this. The side-wall area points to assumption 3 as the one most clearly broken: material can also grow sideways from a step. Sideways growth is not computed here, and the settling rule does not stand for it. Settling is a different way for low places to fill, and it moves the number to about 0.2 nm; blocking between cycles alone moves it to 0.67 nm. These numbers show how strongly the roughness depends on the assumptions, not which process makes real alumina smooth.

A measured value must also be read with the instrument in mind. One that averages heights over 3 nm would report only 0.15 nm for the unrelaxed surface with independent sites. A probe tip hides less: a spherical tip of radius 2 to 10 nm, resting on the high points of the same surface, reports about 0.6 nm. For smooth films, $h\sqrt{np(1-p)}$ is best used as a reference for growth without memory or rearrangement. It is not an upper bound, because permanent differences between sites can exceed it.
